# Unitary power series in an anti-Hermitian generator, and their DKH consequences

## 1. A small energy difference

A model Dirac Hamiltonian is block-diagonalized order by order in the potential by the Douglas–Kroll–Hess (DKH) method. The lowest positive-branch energy at fifth order, measured from $c^2$, is $-8211.9352$ hartree when each unitary factor is an exponential. With square-root factors it is higher by $7.2\times10^{-5}$ hartree. Yet the Hamiltonian terms of orders zero to four are the same in both calculations, to numerical precision, and both kinds of factor are unitary.

Two questions follow. How much freedom does unitarity leave in the factors, and why does that freedom first show at fifth order? Hartree atomic units are used throughout.

## 2. The unitarity conditions

Let $W^\dagger=-W$ and

$$U=f(W),\qquad f(x)=\sum_{k=0}^{\infty}a_kx^k,\qquad a_k\ \text{real}.$$

We first treat $U^\dagger U=1$ as a formal identity, required power by power for every anti-Hermitian $W$. Convergence is taken up in Section 3.

Since $(W^k)^\dagger=(-W)^k$ and the coefficients are real, $U^\dagger=f(-W)$. Powers of $W$ commute, so

$$U^\dagger U=f(-W)f(W)=\sum_m c_mW^m,\qquad c_m=\sum_{j=0}^{m}(-1)^ja_ja_{m-j}.$$

It is sufficient that $c_0=1$ and all other $c_m$ vanish. Then $UU^\dagger=1$ as well, because the two factors commute.

For odd $m$ there is nothing to impose. Replacing $j$ by $m-j$ leaves $a_ja_{m-j}$ unchanged and reverses the sign $(-1)^j$, so the terms cancel in pairs.

For even $m$ the conditions are also necessary. Take $W=wJ$ with

$$J=\begin{pmatrix}0&1\\-1&0\end{pmatrix},\qquad J^2=-1.$$

Then $U^\dagger U=\sum_n(-1)^nc_{2n}w^{2n}$ times the unit matrix. This equals 1 for variable $w$ only if every coefficient matches.

At order zero, $a_0^2=1$, so $a_0=\pm1$. At order $2n\ge2$, we separate the terms $j=0$ and $j=2n$:

$$0=2a_0a_{2n}+\sum_{j=1}^{2n-1}(-1)^ja_ja_{2n-j}.$$

Because $1/a_0=a_0$, this gives

$$\boxed{a_{2n}=\frac{a_0}{2}\sum_{j=1}^{2n-1}(-1)^{j+1}a_ja_{2n-j}}$$

The right side contains lower coefficients only. Each even coefficient is therefore fixed by those before it, while no condition ever fixes an odd one.

The first three cases are

$$\begin{aligned}
a_2&=\tfrac12a_0a_1^2,\\
a_4&=\tfrac12a_0(2a_1a_3-a_2^2)=a_0\left(a_1a_3-\tfrac18a_1^4\right),\\
a_6&=\tfrac12a_0(2a_1a_5-2a_2a_4+a_3^2)\\
&=a_0\left(a_1a_5+\tfrac12a_3^2-\tfrac12a_1^3a_3+\tfrac1{16}a_1^6\right).
\end{aligned}$$

The second line uses $a_2^2=a_1^4/4$. The last uses $a_2a_4=\frac12a_1^2(a_1a_3-\frac18a_1^4)$, where the two factors $a_0$ have multiplied to one.

As an example, choose $a_0=-1$, $a_1=1.3$, $a_3=-0.7$, $a_5=0.4$. Then $a_2=-1.69/2=-0.845$ and $a_4=-(-0.91-0.3570)=1.2670$. For a random matrix $W$ of norm 0.3, the series with all its even coefficients from the recursion is unitary to rounding.

Now add $\varepsilon=0.001$ to $a_4$ alone. To first order, $U^\dagger U$ changes by

$$\varepsilon W^4[f(W)+f(-W)],$$

which is of fourth order in $W$. The computed defect, the norm of $U^\dagger U-1$, becomes $1.48\times10^{-5}$. The even coefficients are thus not adjustable once the odd ones are chosen.

## 3. Resummation and its limits

Split $f$ into an even part $E(x)$ and an odd part $O(x)$. Then $f(-x)=E-O$, and the whole set of conditions becomes

$$E^2-O^2=1,\qquad E=a_0\sqrt{1+O^2},$$

where the root means the series $1+\frac12O^2-\dots$. Define the odd series $g=\operatorname{arcsinh}(a_0O)$. Then $\sinh g=a_0O$ and $\cosh g=\sqrt{1+O^2}$, so

$$a_0e^g=a_0\cosh g+a_0\sinh g=E+a_0^2O=f.$$

As formal series, every allowed $U$ is therefore $a_0$ times an exponential. Changing the odd coefficients relabels the generator.

For an actual bounded operator, the spectrum of $W$ consists of numbers $iw$ with $w$ real. There $O(iw)=i\,o(w)$ with

$$o(w)=a_1w-a_3w^3+a_5w^5-\dots$$

real, and $E^2=1-o^2$. If $|o|\le1$, then $E$ is real and $|f|^2=E^2+o^2=1$. If $|o|>1$, then $E=\pm is$ with $s=\sqrt{o^2-1}$, and $f=i(o\pm s)$. The two values $o+s$ and $o-s$ have product 1 but are unequal, so neither has modulus 1. Unitarity then fails.

The series must also converge. If $O$ converges for $|x|<\rho$, then $E$ converges at least up to the smaller of $\rho$ and the distance to the nearest zero of $1+O^2$, since the square root is analytic where its argument has no zero. Inside the convergence radius of the full series, $E(iw)$ is a sum of real terms, so $E^2+o^2=1$ forces $|o|\le1$ automatically. The bound needs separate attention when a closed form is used beyond that radius.

## 4. Four choices

All four have $a_0=a_1=1$, and hence $a_2=\frac12$.

**Exponential.** $U=e^W$ has $a_k=1/k!$ and infinite radius. Here $O=\sinh x$, $E=\cosh x$. On the spectrum $E=\cos w$, which changes sign beyond $w=\pi/2$; there one must continue the series rather than take the positive root.

**Square root.** Setting all odd coefficients beyond $a_1$ to zero gives $O=x$ and

$$U=W+\sqrt{1+W^2}=1+W+\tfrac12W^2-\tfrac18W^4+\tfrac1{16}W^6-\dots$$

The branch points $x=\pm i$ give radius 1. Since $o=w$, the closed form is unitary only for $\|W\|\le1$.

**McWeeny.** $U=(1+W)(1-W^2)^{-1/2}$. Here

$$f(-x)f(x)=\frac{(1-x)(1+x)}{1-x^2}=1.$$

From $(1-x^2)^{-1/2}=1+\frac12x^2+\frac38x^4+\frac5{16}x^6+\dots$, multiplication by $1+x$ gives $a_{2n+1}=a_{2n}$. The series has radius 1. The closed form is unitary for every bounded $W$, because $1-W^2=1+W^\dagger W$ is positive.

**Cayley.** $U=(1+W/2)(1-W/2)^{-1}$. Reversing $x$ exchanges numerator and denominator, so $f(-x)f(x)=1$. The geometric series gives, for $k\ge1$,

$$a_k=2^{-k}+\tfrac12\,2^{-(k-1)}=2^{1-k}.$$

The pole at $x=2$ sets the radius to 2. The inverse exists for every bounded $W$, since $1-iw/2$ is never zero.

The first free coefficient that distinguishes them is $a_3=\frac16,\,0,\,\frac12,\,\frac14$, in the order listed.

## 5. One rotation, four generators

A free Dirac particle moving in one dimension, with momentum $p$, has

$$h=\begin{pmatrix}c^2&cp\\cp&-c^2\end{pmatrix},\qquad
U=\begin{pmatrix}\cos\theta&\sin\theta\\-\sin\theta&\cos\theta\end{pmatrix}.$$

The first row of $Uh$ is $(c^2\cos\theta+cp\sin\theta,\ cp\cos\theta-c^2\sin\theta)$. Multiplying it by the second column of $U^\dagger$, which is $(-\sin\theta,\cos\theta)^T$, gives

$$(UhU^\dagger)_{12}=-c^2\sin2\theta+cp\cos2\theta.$$

This vanishes for $\tan2\theta=p/c$. With $p=100$ and $c=137.036$, $\tan2\theta=0.7297$ and $\theta=0.31520$.

To produce this rotation from $W=wJ$, we need $o(w)=\sin\theta$. For the first three choices $o$ is $\sin w$, $w$ and $w/\sqrt{1+w^2}$, so $w$ is $\theta$, $\sin\theta$ and $\tan\theta$. For Cayley, $(1+iw/2)/(1-iw/2)$ has phase $2\arctan(w/2)$, so $w=2\tan(\theta/2)$.

| Choice | required $w$ | defect, $N=2$ | defect, $N=3$ | defect, $N=4$ |
|---|---|---|---|---|
| Exponential | 0.3152 | $2.5\times10^{-3}$ | $8.0\times10^{-4}$ | $1.3\times10^{-5}$ |
| Square root | 0.3100 | $2.3\times10^{-3}$ | $2.3\times10^{-3}$ | $1.1\times10^{-4}$ |
| McWeeny | 0.3261 | $2.8\times10^{-3}$ | $8.2\times10^{-3}$ | $1.3\times10^{-4}$ |
| Cayley | 0.3178 | $2.6\times10^{-3}$ | $2.5\times10^{-3}$ | $6.3\times10^{-5}$ |

The defect is the norm of $U_N^\dagger U_N-1$, where $U_N$ is the series cut after $W^N$. The closed forms all give the same decoupled energy, $4468.38$ hartree above $c^2$. For finite real $p$, $|\theta|<\pi/4$, so the required $|w|$ stays below the convergence radius in all four cases.

### Why an extra term can worsen unitarity

In $U_N^\dagger U_N$, all products through order $N$ are complete and satisfy the conditions. For $N=2n-1$, the first incomplete even order is $2n$, where the two terms containing $a_{2n}$ are missing. The full coefficient is zero, so what remains is

$$-2a_0a_{2n}W^{2n}.$$

For $N=2n-2$ with $n\ge2$, the terms $j=1$ and $j=2n-1$, together $-2a_1a_{2n-1}$, are missing too. Their removal leaves

$$(2a_1a_{2n-1}-2a_0a_{2n})W^{2n}.$$

For McWeeny the fourth-order coefficient is $1-\frac34=\frac14$ at $N=2$, but $-\frac34$ at $N=3$. The cubic term removes a partial cancellation, and the table shows the defect rising from $2.8\times10^{-3}$ to $8.2\times10^{-3}$. Including the quartic term restores the full fourth-order condition.

## 6. What the choice changes in DKH

### Order-by-order decoupling

After the free-particle transformation, let $h=E_0+V$, where $E_0$ is diagonal with positive and negative branches at least $2c^2$ apart. Call a matrix even if it is block-diagonal in the branches, and odd if it connects them only to each other. We count orders in $V$ and treat the expansion as formal.

We take $a_0=a_1=1$. This loses nothing when $a_1\ne0$: an overall sign of $U$ drops out of $UhU^\dagger$, and $a_1$ can be absorbed into $W$. If $a_1=0$, the linear term needed below is absent.

Suppose the lowest remaining odd term is $O_k$, of order $k$. Apply $U_k=1+W_k+\dots$, with $W_k$ odd and of order $k$. The new odd term at that order is

$$O_k+W_kE_0+E_0W_k^\dagger=O_k+[W_k,E_0].$$

Setting it to zero gives, between states $i,j$ of opposite branches,

$$(W_k)_{ij}=\frac{(O_k)_{ij}}{e_i-e_j},$$

because $[W_k,E_0]_{ij}=(W_k)_{ij}(e_j-e_i)$. The antisymmetric denominator makes $W_k$ anti-Hermitian.

### Comparing two parametrizations

Let primes denote a second choice, used in every step. The first odd term is the same, so $W_1'=W_1$. From Section 3,

$$g(x)=O-\tfrac16O^3+\dots=x+\left(a_3-\tfrac16\right)x^3+\dots$$

Functions of $W_1$ commute, hence

$$U_1'=e^\delta U_1,\qquad \delta=\delta_3+\delta_5+\dots,\qquad \delta_3=(a_3'-a_3)W_1^3.$$

All terms of $\delta$ are odd. They first affect the Hamiltonian at third order, so the second step still has $W_2'=W_2$.

Let $P=\cdots U_3U_2U_1$ be the total transformation, $H=PhP^\dagger$, and $D=P'P^\dagger$. Then $H'D=DH$, with $H$ and $H'$ both even. If $D$ had an odd part, its lowest-order term $d$ would obey $E_0d-dE_0=0$, or $(e_i-e_j)d_{ij}=0$ between opposite branches. The energy gap forces $d=0$. Thus $D$ is even.

We now find $D$ through fifth order. The factors $U_2'$ and $U_2$ agree to this order, since their difference begins with $W_2^3$, of order six. Therefore

$$U_2'e^\delta U_2^\dagger=1+\delta_3+\delta_5+[W_2,\delta_3]+\mathcal O(V^6).$$

In the later factors $W_k^2$ is at least of order six for $k\ge3$, as are products of two terms of order three or higher. Hence

$$D=1+\delta_3+\delta_5+\sum_{k=3}^{5}(W_k'-W_k)+[W_2,\delta_3]+\mathcal O(V^6).$$

The terms $\delta_3$, $\delta_5$ and $W_k'-W_k$ are odd, and their sum must vanish at each order because $D$ is even. The commutator of two odd matrices is even and survives:

$$D=1+G+\mathcal O(V^6),\qquad G=(a_3'-a_3)[W_2,W_1^3].$$

Since $G$ is anti-Hermitian, $H'=DHD^\dagger$ gives

$$\boxed{H_k'=H_k\ (k\le4),\qquad H_5'-H_5=[G,E_0]}$$

This answers the second question. The first difference comes from $a_3$, and what survives of it in the even Hamiltonian is a commutator with the second-order generator: three orders plus two.

### The energy shift

The complete formal Hamiltonians are related by the unitary $D$ and have the same spectrum. Truncation breaks this equivalence. Let $K=E_0+X$, with $X=H_1+\dots+H_5$, and let $\varphi$ be a normalized, nondegenerate eigenvector of $K$. To first order in $G$, the energy changes by

$$\Delta\varepsilon=\langle\varphi|[G,E_0]|\varphi\rangle
=-\langle\varphi|[G,X]|\varphi\rangle,$$

because $\langle\varphi|[G,K]|\varphi\rangle=0$. As $G$ is of fifth order and $X$ begins at first, the shift is formally of sixth order.

## 7. The numerical model

The model has four momenta, $-100,-20,50,120$ a.u., coupled by

$$V_{ij}=-4000\,e^{-(p_i-p_j)^2/(2\cdot100^2)}\ \text{hartree}.$$

It is a finite test matrix, not a converged calculation of a bound particle. In the free-particle basis, the element from negative state $j$ to positive state $i$ is

$$V_{ij}(\sin\theta_i\cos\theta_j-\cos\theta_i\sin\theta_j)=V_{ij}\sin(\theta_i-\theta_j).$$

The potential mixes the branches because different momenta require different rotations. The resulting norms are $\|W_1\|=0.0352$ and $\|W_2\|=0.0041$.

With exponential factors, the lowest energy has these errors relative to full diagonalization of the same matrix:

| DKH order | error (hartree) |
|---|---|
| 1 | $-53.2$ |
| 2 | $-5.75$ |
| 3 | $-0.583$ |
| 4 | $-0.0730$ |
| 5 | $-0.0096$ |

Replacing the exponential at fifth order shifts this lowest energy as follows:

| Choice | $a_3'-a_3$ | energy shift (hartree) |
|---|---|---|
| Square root | $-1/6$ | $+7.23\times10^{-5}$ |
| McWeeny | $+1/3$ | $-1.445\times10^{-4}$ |
| Cayley | $+1/12$ | $-3.61\times10^{-5}$ |

The shifts follow the ratio $-2:4:1$ of the changes in $a_3$, with reversed sign, and agree with the first-order formula to the digits shown. The numerical check also tests the operator formula for $H_5'-H_5$ against the separately computed Hamiltonians.

The largest shift is about one sixty-seventh of the remaining fifth-order error, $9.6\times10^{-3}$ hartree. For the lowest level, the choice among these four parametrizations therefore matters much less than the truncation of the DKH expansion. The same is not true of every level of the model. The two highest positive-branch levels have fifth-order errors of only $-2.4\times10^{-5}$ and $-4.7\times10^{-5}$ hartree with exponential factors, while the McWeeny choice shifts them by $+7.6\times10^{-5}$ and $+9.4\times10^{-5}$ hartree. Even for the lowest level, the conclusion depends on the $a_3$ values lying close together: the first-order shift is linear in $a_3'-a_3$, about $-4.3\times10^{-4}$ hartree per unit here, so a change of $a_3$ by about 22 would match the truncation error.

## Computed values

```
Free odd coefficients: a0 = -1, a1, a3, a5 = 1.3 -0.7 0.4
  resulting a2, a4, a6 = -0.845000 1.267012 -1.835626
  norm of W = 0.30 (dimensionless)
  norm(U^dagger U - 1) = 2.2e-16
  same after adding 0.001 to a4 = 1.478e-05
Coefficients a0 ... a6 of the four choices:
  exponential   1.000000  1.000000  0.500000  0.166667  0.041667  0.008333  0.001389
  square-root   1.000000  1.000000  0.500000  0.000000 -0.125000  0.000000  0.062500
  McWeeny       1.000000  1.000000  0.500000  0.500000  0.375000  0.375000  0.312500
  Cayley        1.000000  1.000000  0.500000  0.250000  0.125000  0.062500  0.031250
Speed of light c = 137.035999 a.u.; free momentum p = 100.0 a.u.
Decoupling angle theta = 0.31520251 rad
Choice, required w, norm(U^dagger U - 1) for N = 2, 3, 4, 5, 6:
  exponential  0.31520251 2.468e-03 7.953e-04 1.345e-05 2.623e-06 3.339e-08
  square-root  0.31000901 2.309e-03 2.309e-03 1.123e-04 1.123e-04 6.796e-06
  McWeeny      0.32607347 2.826e-03 8.178e-03 1.323e-04 7.232e-04 8.851e-06
  Cayley       0.31783839 2.551e-03 2.487e-03 6.281e-05 6.285e-05 1.587e-06
Free energy minus c^2 = 4468.380445 hartree
DKH model: momenta = -100.0 -20.0 50.0 120.0 a.u.
  potential depth = 4000.0 hartree, width = 100.0 a.u.
  norm W1 = 0.035240, norm W2 = 0.004121
Lowest positive-branch energy minus c^2 (hartree), exponential:
  order 1: -8265.11890052  error -5.319e+01
  order 2: -8217.67678762  error -5.751e+00
  order 3: -8212.50889563  error -5.833e-01
  order 4: -8211.99857615  error -7.302e-02
  order 5: -8211.93519549  error -9.641e-03
  full diagonalization: -8211.92555424
Relative to exponential: a3 change, norm(H5'-H5), energy shift, predicted shift (last three in hartree):
  square-root  -0.166667 9.6503e-05 7.226e-05 7.226e-05
  McWeeny       0.333333 1.9301e-04 -1.445e-04 -1.445e-04
  Cayley        0.083333 4.8251e-05 -3.613e-05 -3.613e-05
```
